**Darken interdiffusion and Kirkendall drift, tested in a moving lattice**

For a binary alloy with equal constant atomic volumes and equilibrium vacancies, the program tests $\tilde D=x_AD_B+x_BD_A$ and $v=(D_B-D_A)\,\partial x_B/\partial z$. Here $x_i$ are mole fractions, $D_i$ intrinsic diffusivities, $\tilde D$ the interdiffusion coefficient and $v$ the velocity of the lattice planes. The reference is a simulation driven by chemical potentials and tracer mobilities, in cells whose widths follow from their atomic content. The program asserts agreement of the composition profile, three marker shifts and Matano's coefficient at three compositions, and a negligible shift for equal tracer coefficients. It also checks symbolically that both species share one thermodynamic factor. For a model Cu–Ni couple after 24 h at 1000 °C, the interface marker moves by −11.35 µm by the formula and −11.34 µm in the simulation. Further output sizes the effects of unequal atomic volumes, vacancy wind, imperfect vacancy sinks and grain boundaries. The estimates for a fine-grained film at 400 °C show that the assumptions behind Darken's result fail there.

## Program and output

```python
"""Darken interdiffusion and Kirkendall drift in a binary alloy.

Result under test, for equal constant atomic volumes and equilibrium vacancies:
    D_inter = x_Cu*D_Ni + x_Ni*D_Cu,    v = (D_Ni - D_Cu) * d(x_Ni)/dz,
with intrinsic coefficients D_i = (tracer D_i) * Phi and
    Phi = 1 - 2*w*x*(1-x)/kT   (regular solution, x = x_Ni).
The reference is a simulation in cells that move with the lattice. It knows
only chemical potentials, tracer mobilities and atomic volumes.
Lengths in um, times in s, energies in eV. Material inputs are rough values.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, zero_Celsius
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve

k_B = physical_constants["Boltzmann constant in eV/K"][0]

# ---------------- inputs: bulk Cu-Ni diffusion couple ----------------
T = 1000.0 + zero_Celsius
kT = k_B * T
time = 24 * 3600.0
x_left, x_right = 0.02, 0.30
tracer_Cu, tracer_Ni = 0.16, 0.055      # um2/s, in nearly pure Cu
slowing = 5.0                           # tracers fall as exp(-slowing*x)
w = 0.10                                # regular-solution energy, eV
half_length = 700.0                     # um
a_Cu, a_Ni = 0.361, 0.352               # lattice parameters, nm

# ---------------- thermodynamic factor from the free energy ----------------
nA, nB, L0, L1, th, X = sp.symbols("nA nB L0 L1 theta X", positive=True)
n = nA + nB
G = (th * (nA * sp.log(nA / n) + nB * sp.log(nB / n))
     + nA * nB / n * (L0 + L1 * (nA - nB) / n))
per_atom = {nA: 1 - X, nB: X}
mu_A = sp.diff(G, nA).subs(per_atom)
mu_B = sp.diff(G, nB).subs(per_atom)
g = G.subs(per_atom)
Phi_curvature = X * (1 - X) * sp.diff(g, X, 2) / th
assert sp.simplify(X * sp.diff(mu_B, X) / th - Phi_curvature) == 0
assert sp.simplify(-(1 - X) * sp.diff(mu_A, X) / th - Phi_curvature) == 0
assert sp.simplify(Phi_curvature.subs(L1, 0)
                   - (1 - 2 * L0 * X * (1 - X) / th)) == 0
mu_Cu = sp.lambdify((X, th, L0), mu_A.subs(L1, 0), "numpy")
mu_Ni = sp.lambdify((X, th, L0), mu_B.subs(L1, 0), "numpy")


# ---------------- derived formulas ----------------
def Phi(x, kT_):
    return 1 - 2 * w * x * (1 - x) / kT_


def intrinsic(x, tracer, kT_):
    return tracer * np.exp(-slowing * x) * Phi(x, kT_)


def darken(x, t_Cu, t_Ni, kT_):
    return (1 - x) * intrinsic(x, t_Ni, kT_) + x * intrinsic(x, t_Cu, kT_)


def similarity(t_Cu, t_Ni, kT_):
    """Profile x(lam), slope and F = v*sqrt(t), with lam = z/sqrt(t)."""
    comp = np.linspace(x_left, x_right, 200)
    reach = 10 * np.sqrt(darken(comp, t_Cu, t_Ni, kT_).max())
    lam = np.linspace(-reach, reach, 8001)
    x = np.full_like(lam, 0.5 * (x_left + x_right))
    for _ in range(400):
        D = darken(x, t_Cu, t_Ni, kT_)
        expo = cumulative_trapezoid(lam / (2 * D), lam, initial=0)
        shape = np.exp(-(expo - expo[len(lam) // 2])) / D
        area = cumulative_trapezoid(shape, lam, initial=0)
        new = x_left + (x_right - x_left) * area / area[-1]
        change = np.max(np.abs(new - x))
        x = 0.5 * (x + new)
        if change < 1e-11:
            break
    assert change < 1e-9
    slope = (x_right - x_left) * shape / area[-1]
    F = (intrinsic(x, t_Ni, kT_) - intrinsic(x, t_Cu, kT_)) * slope
    return lam, x, slope, F


# ---------------- simulation in the moving lattice ----------------
cells = 600
s = np.linspace(-1, 1, cells + 1)
edges0 = half_length * np.sinh(7 * s) / np.sinh(7.0)
middle = cells // 2


def simulate(t_Cu, t_Ni, vol_Cu=1.0, vol_Ni=1.0):
    """Return lattice edges and Ni fraction at time/4 and at time."""
    x0 = np.where(np.arange(cells) < middle, x_left, x_right)
    atoms = np.diff(edges0) / ((1 - x0) * vol_Cu + x0 * vol_Ni)
    y0 = np.empty(2 * cells)
    y0[0::2], y0[1::2] = atoms * (1 - x0), atoms * x0

    def rhs(_, y):
        n_Cu, n_Ni = y[0::2], y[1::2]
        width = n_Cu * vol_Cu + n_Ni * vol_Ni
        x = n_Ni / (n_Cu + n_Ni)
        dist = 0.5 * (width[1:] + width[:-1])
        drag = np.exp(-slowing * 0.5 * (x[1:] + x[:-1])) / kT
        out = np.zeros_like(y)
        for k, num, tr, mu in ((0, n_Cu, t_Cu, mu_Cu), (1, n_Ni, t_Ni, mu_Ni)):
            conc = num / width
            flux = (-tr * drag * 0.5 * (conc[1:] + conc[:-1])
                    * np.diff(mu(x, kT, w)) / dist)
            out[k::2][:-1] -= flux
            out[k::2][1:] += flux
        return out

    sol = solve_ivp(rhs, (0, time), y0, method="LSODA", lband=3, uband=3,
                    t_eval=[time / 4, time], rtol=1e-7, atol=1e-10)
    assert sol.success
    result = []
    for y in sol.y.T:
        width = y[0::2] * vol_Cu + y[1::2] * vol_Ni
        edges = edges0[0] + np.concatenate(([0], np.cumsum(width)))
        result.append((edges, y[1::2] / (y[0::2] + y[1::2])))
    return result


lam, x_sim, slope, F = similarity(tracer_Cu, tracer_Ni, kT)
early, late = simulate(tracer_Cu, tracer_Ni)
edges, x_cells = late
centers = 0.5 * (edges[1:] + edges[:-1])
root_t = np.sqrt(time)

# the couple is long enough to count as infinite
assert abs(x_cells[0] - x_left) < 1e-6 and abs(x_cells[-1] - x_right) < 1e-6
# composition profile
profile_error = np.max(np.abs(x_cells - np.interp(centers / root_t, lam, x_sim)))
assert profile_error < 2e-3

# marker from the initial interface: one root, stable, parabolic motion
balance = F - lam / 2
assert np.count_nonzero(np.diff(np.sign(balance)) != 0) == 1
lam_K = brentq(lambda q: np.interp(q, lam, F) - q / 2, lam[0], 0.0)
F_slope = np.gradient(F, lam)
stability = np.interp(lam_K, lam, F_slope)
assert stability < 0.5
shift_formula = lam_K * root_t
shift_sim = edges[middle]
assert shift_formula < 0                 # toward the Cu-rich side
assert abs(shift_sim / shift_formula - 1) < 0.015
shift_ratio = shift_sim / early[0][middle]
assert abs(shift_ratio - 2) < 0.03

# markers that start away from the interface
off_marks = []
for start in (-20.0, 20.0):
    j = int(np.argmin(np.abs(edges0 - start)))
    path = solve_ivp(lambda t, z: np.interp(z / np.sqrt(t), lam, F) / np.sqrt(t),
                     (1.0, time), [edges0[j]], rtol=1e-8, atol=1e-8, max_step=200)
    off_marks.append((edges0[j], path.y[0, -1] - edges0[j], edges[j] - edges0[j]))
    assert abs(off_marks[-1][1] - off_marks[-1][2]) < 0.1

# Matano coefficient, from the simulated profile alone
z_grid = np.linspace(-500, 500, 2001)
x_grid = PchipInterpolator(centers, x_cells)(z_grid)
moment = cumulative_trapezoid(z_grid, x_grid, initial=0)
gradient = np.gradient(x_grid, z_grid)
matano = []
for target in (0.08, 0.15, 0.22):
    j = int(np.argmin(np.abs(x_grid - target)))
    D_matano = -moment[j] / (2 * time * gradient[j])
    D_formula = darken(x_grid[j], tracer_Cu, tracer_Ni, kT)
    D_swapped = ((1 - x_grid[j]) * intrinsic(x_grid[j], tracer_Cu, kT)
                 + x_grid[j] * intrinsic(x_grid[j], tracer_Ni, kT))
    matano.append((x_grid[j], D_matano, D_formula, D_swapped))
    assert abs(D_matano / D_formula - 1) < 0.015

# equal tracer coefficients: no marker motion
shift_equal = simulate(tracer_Ni, tracer_Ni)[1][0][middle]
assert abs(shift_equal) < 0.05

# ---------------- sizes of neglected effects ----------------
vol_ratio = (a_Ni / a_Cu) ** 3
edges_vol = simulate(tracer_Cu, tracer_Ni, 1.0, vol_ratio)[1][0]
shift_vol = edges_vol[middle]


def fcc_correlation(radius):
    """Tracer correlation factor from the walk of one vacancy on fcc sites."""
    r = range(-radius, radius + 1)
    sites = [(i, j, k) for i in r for j in r for k in r
             if (i + j + k) % 2 == 0 and (i, j, k) != (0, 0, 0)]
    number = {site: m for m, site in enumerate(sites)}
    jumps = [(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
             for k in (-1, 0, 1) if abs(i) + abs(j) + abs(k) == 2]
    rows, cols, vals = [], [], []
    source = np.zeros(len(sites))
    for m, (i, j, k) in enumerate(sites):
        rows.append(m)
        cols.append(m)
        vals.append(1.0)
        for a, b, c in jumps:
            to = (i + a, j + b, k + c)
            if to == (0, 0, 0):          # vacancy swaps with the tracer
                source[m] = -(i + j) / 2 / 12
            elif to in number:
                rows.append(m)
                cols.append(number[to])
                vals.append(-1 / 12)
    matrix = csc_matrix((vals, (rows, cols)), shape=(len(sites),) * 2)
    mean_cos = spsolve(matrix, source)[number[(1, 1, 0)]]
    return (1 + mean_cos) / (1 - mean_cos)


f_corr = fcc_correlation(9)
assert abs(f_corr - fcc_correlation(6)) < 2e-3

x_K = np.interp(lam_K, lam, x_sim)
grad_K = np.interp(lam_K, lam, slope) / root_t
D_Cu_K = intrinsic(x_K, tracer_Cu, kT)
D_Ni_K = intrinsic(x_K, tracer_Ni, kT)
D_K = darken(x_K, tracer_Cu, tracer_Ni, kT)
v_K = (D_Ni_K - D_Cu_K) * grad_K
wind_D = 1 + ((1 - f_corr) / f_corr * x_K * (1 - x_K) * (D_Cu_K - D_Ni_K) ** 2
              / (((1 - x_K) * D_Cu_K + x_K * D_Ni_K) * D_K))


def supersaturation(x, F_prime, t_Cu, t_Ni, t, density):
    mean_tracer = ((1 - x) * t_Cu + x * t_Ni) * np.exp(-slowing * x)
    return np.max(np.abs(F_prime) * f_corr / (t * density * mean_tracer))


def no_sinks(x, D_Cu, D_Ni):
    """Unit Ni gradient; a vacancy force u cancels the net atom flux."""
    system = np.array([[1, 0, -(1 - x) * D_Cu], [0, 1, -x * D_Ni], [1, 1, 0]])
    return -np.linalg.solve(system, np.array([D_Cu, -D_Ni, 0.0]))[1]


rho_bulk, rho_film = 1.0, 1000.0         # dislocations per um2
sup_bulk = supersaturation(x_sim, F_slope, tracer_Cu, tracer_Ni, time, rho_bulk)

# film at process temperature, rough activation energies in eV
T_film, time_film = 400.0 + zero_Celsius, 3600.0
Q_Cu, Q_Ni, Q_gb_gain = 2.2, 2.4, 1.1
inverse = (1 / T_film - 1 / T) / k_B
film_Cu, film_Ni = tracer_Cu * np.exp(-Q_Cu * inverse), tracer_Ni * np.exp(-Q_Ni * inverse)
kT_film = k_B * T_film
lam_f, x_f, _, F_f = similarity(film_Cu, film_Ni, kT_film)
sup_film = supersaturation(x_f, np.gradient(F_f, lam_f), film_Cu, film_Ni,
                           time_film, rho_film)
x_mid = 0.5 * (x_left + x_right)
D_film = darken(x_mid, film_Cu, film_Ni, kT_film)
film_pair = (intrinsic(x_mid, film_Cu, kT_film), intrinsic(x_mid, film_Ni, kT_film))
D_film_closed = no_sinks(x_mid, *film_pair)
assert np.isclose(D_film_closed, film_pair[0] * film_pair[1]
                  / ((1 - x_mid) * film_pair[0] + x_mid * film_pair[1]))
gb_width, grain_bulk, grain_film = 0.5e-3, 200.0, 0.1
gb_ratio = 1e4                           # boundary/lattice, at the couple's T
gb_ratio_film = gb_ratio * np.exp(Q_gb_gain * inverse)
gb_bulk = 2 * gb_width / grain_bulk * gb_ratio
gb_film = 2 * gb_width / grain_film * gb_ratio_film

# ---------------- printed numbers ----------------
print(f"Couple: T = {T:.2f} K, kT = {kT:.4f} eV, time = {time:.0f} s")
print(f"Ni fraction left, right: {x_left:.2f}, {x_right:.2f}")
print(f"Tracer D in Cu, Cu and Ni: {tracer_Cu:.3f}, {tracer_Ni:.3f} um2/s")
print(f"Slowing exponent {slowing:.1f}, w = {w:.2f} eV")
print(f"Half-length of couple: {half_length:.0f} um")
print(f"Max profile error, formula vs simulation: {profile_error:.1e}")
print(f"Marker root lam_K = {lam_K:.5f} um/s^0.5")
print(f"Stability slope F'(lam_K) = {stability:.3f} (limit 0.5)")
print(f"At marker: x_Ni = {x_K:.4f}, Phi = {Phi(x_K, kT):.4f}")
print(f"At marker: dx_Ni/dz = {grad_K:.3e} 1/um")
print(f"At marker: intrinsic D_Cu = {D_Cu_K:.5f} um2/s")
print(f"At marker: intrinsic D_Ni = {D_Ni_K:.5f} um2/s")
print(f"At marker: D_inter = {D_K:.5f} um2/s = {D_K * 1e-8:.3e} cm2/s")
print(f"Marker velocity at end: {v_K * 1e3:.4f} nm/s")
print(f"Marker shift, formula: {shift_formula:.3f} um")
print(f"Marker shift, simulation: {shift_sim:.3f} um")
print(f"Shift ratio, full time to quarter time: {shift_ratio:.4f}")
print(f"Marker shift, equal tracers: {shift_equal:.4f} um")
for z0, by_formula, by_sim in off_marks:
    print(f"Marker from {z0:.2f} um: shift {by_formula:.3f} (formula), "
          f"{by_sim:.3f} um (simulation)")
for xx, dm, df, dw in matano:
    print(f"x_Ni {xx:.3f}: D Matano {dm:.5f}, Darken {df:.5f}, "
          f"swapped weights {dw:.5f} um2/s")
print(f"Lattice parameters Cu, Ni: {a_Cu:.3f}, {a_Ni:.3f} nm")
print(f"Atomic volume ratio Ni/Cu: {vol_ratio:.4f}")
print(f"Marker shift with unequal volumes: {shift_vol:.3f} um")
print(f"Change of shift from volumes: {100 * (shift_vol / shift_sim - 1):.1f} %")
print(f"fcc correlation factor: {f_corr:.4f}")
print(f"Vacancy wind, factor on local v: {1 / f_corr:.3f}")
print(f"Vacancy wind, factor on D_inter at marker: {wind_D:.3f}")
print(f"Dislocations, couple and film: {rho_bulk:.0f}, {rho_film:.0f} per um2")
print(f"Vacancy supersaturation, couple: {sup_bulk:.1e}")
print(f"Grain size, couple: {grain_bulk:.0f} um; film: {grain_film * 1e3:.0f} nm")
print(f"Boundary width: {gb_width * 1e3:.1f} nm")
print(f"Boundary/lattice D ratio, couple: {gb_ratio:.0e}; film: {gb_ratio_film:.1e}")
print(f"Boundary/lattice transport, couple: {gb_bulk:.3f}; film: {gb_film:.1e}")
print(f"Film: T = {T_film:.2f} K, time = {time_film:.0f} s")
print(f"Activation energies Cu, Ni: {Q_Cu:.1f}, {Q_Ni:.1f} eV")
print(f"Activation energy, lattice minus boundary: {Q_gb_gain:.1f} eV")
print(f"Film tracer D, Cu and Ni: {film_Cu * 1e6:.2e}, {film_Ni * 1e6:.2e} nm2/s")
print(f"Film D_inter at x_Ni {x_mid:.2f}: {D_film * 1e6:.2e} nm2/s")
print(f"Film length 2*sqrt(D*t): {2e3 * np.sqrt(D_film * time_film):.2f} nm")
print(f"Film vacancy supersaturation estimate: {sup_film:.1f}")
print(f"Film D_inter without sinks: {D_film_closed * 1e6:.2e} nm2/s")
print("verified")
```

Printed output:

```
Couple: T = 1273.15 K, kT = 0.1097 eV, time = 86400 s
Ni fraction left, right: 0.02, 0.30
Tracer D in Cu, Cu and Ni: 0.160, 0.055 um2/s
Slowing exponent 5.0, w = 0.10 eV
Half-length of couple: 700 um
Max profile error, formula vs simulation: 2.5e-06
Marker root lam_K = -0.03860 um/s^0.5
Stability slope F'(lam_K) = 0.000 (limit 0.5)
At marker: x_Ni = 0.1246, Phi = 0.8012
At marker: dx_Ni/dz = 1.455e-03 1/um
At marker: intrinsic D_Cu = 0.06877 um2/s
At marker: intrinsic D_Ni = 0.02364 um2/s
At marker: D_inter = 0.02926 um2/s = 2.926e-10 cm2/s
Marker velocity at end: -0.0657 nm/s
Marker shift, formula: -11.346 um
Marker shift, simulation: -11.344 um
Shift ratio, full time to quarter time: 2.0003
Marker shift, equal tracers: 0.0008 um
Marker from -20.15 um: shift -8.410 (formula), -8.409 um (simulation)
Marker from 20.15 um: shift -6.641 (formula), -6.640 um (simulation)
x_Ni 0.080: D Matano 0.03679, Darken 0.03679, swapped weights 0.08796 um2/s
x_Ni 0.150: D Matano 0.02563, Darken 0.02562, swapped weights 0.05222 um2/s
x_Ni 0.220: D Matano 0.01787, Darken 0.01787, swapped weights 0.03134 um2/s
Lattice parameters Cu, Ni: 0.361, 0.352 nm
Atomic volume ratio Ni/Cu: 0.9271
Marker shift with unequal volumes: -11.889 um
Change of shift from volumes: 4.8 %
fcc correlation factor: 0.7818
Vacancy wind, factor on local v: 1.279
Vacancy wind, factor on D_inter at marker: 1.034
Dislocations, couple and film: 1, 1000 per um2
Vacancy supersaturation, couple: 1.6e-05
Grain size, couple: 200 um; film: 100 nm
Boundary width: 0.5 nm
Boundary/lattice D ratio, couple: 1e+04; film: 7.6e+07
Boundary/lattice transport, couple: 0.050; film: 7.6e+05
Film: T = 673.15 K, time = 3600 s
Activation energies Cu, Ni: 2.2, 2.4 eV
Activation energy, lattice minus boundary: 1.1 eV
Film tracer D, Cu and Ni: 2.77e-03, 1.87e-04 nm2/s
Film D_inter at x_Ni 0.16: 1.45e-04 nm2/s
Film length 2*sqrt(D*t): 1.44 nm
Film vacancy supersaturation estimate: 65.8
Film D_inter without sinks: 5.31e-05 nm2/s
verified
```
